# When does stress slow the oxidation of a silicon nanowire?: a program that tests the result

```python
"""Stress-retarded oxidation of a cylindrical silicon core.

Result under test: the interface speed v is below s times the stress-free
speed v_f at the same geometry exactly when
    P(a, s*v_f) V/kT > ln[1/s + delta (1/s - 1)],
with P the compressive normal stress on the core, a the core radius, b the
outer oxide radius, delta = (a/ell) ln(b/a), and ell = D/k0.
A Newtonian shell never lets the core vanish in finite time; an Eyring
(shear-thinning) shell does.
Units: nm, s, GPa. V is the activation volume of the reaction constant,
gamma the oxide/silicon volume ratio, v0 the bare flat-surface speed.
"""
import numpy as np
from scipy.constants import k as k_boltzmann
from scipy.integrate import quad, solve_ivp, solve_bvp
from scipy.optimize import brentq
from scipy.special import lambertw, spence

a0, temperature, gamma = 25.0, 1100.0, 2.2
v0, ell, volume = 0.01, 50.0, 0.015
eta0, tau_c, s = 2.0e4, 0.5, 0.1
shear_modulus = 30.0
kT = k_boltzmann * temperature / 1e-18       # GPa nm^3
beta = volume / kT                           # 1/GPa
B = 2 * eta0 * (gamma - 1) * beta            # s
theta = 2 * eta0 * (gamma - 1) / tau_c       # s
q = tau_c * beta
LAWS = ("Newton", "Eyring")


def outer(a):
    return np.sqrt(gamma * a0**2 - (gamma - 1) * a**2)


def H(y):
    """Closed form of the integral of asinh(x)/x from 0 to y."""
    z = np.arcsinh(y)
    g = -np.expm1(-2 * z)
    return z**2 / 2 + z * np.log(g) + (np.pi**2 / 6 - spence(g)) / 2


def pressure(a, b, v, law, eta=eta0):
    A = (gamma - 1) * v * a
    if law == "Newton":
        return 2 * eta * A * (1 / a**2 - 1 / b**2)
    y = 2 * eta * A / tau_c
    return tau_c * (H(y / a**2) - H(y / b**2))


def damkohler(a, b):
    return a / ell * np.log(b / a)


def free_speed(a, b):
    return v0 / (1 + damkohler(a, b))


def speed(a, b, law, eta=eta0):
    """Solve v (exp(P V/kT) + delta) = v0 in logarithmic form."""
    log_delta = np.log(max(damkohler(a, b), 0.0) + 1e-300)

    def mismatch(x):
        p = beta * pressure(a, b, np.exp(x), law, eta)
        return x + np.logaddexp(p, log_delta) - np.log(v0)
    top = np.log(v0) + 1e-6
    bottom = top - 60 - max(0.0, np.log(a0 / a))
    return np.exp(brentq(mismatch, bottom, top, xtol=1e-13))


def ratio(a, law, eta=eta0):
    b = outer(a)
    return speed(a, b, law, eta) / free_speed(a, b)


def duration(a_start, a_end, law):
    def integrand(x):
        a = np.exp(x)
        return a / speed(a, outer(a), law)
    return quad(integrand, np.log(a_end), np.log(a_start),
                epsrel=1e-8, epsabs=1e-6, limit=200)[0]


# Closed form of H against direct quadrature
for y in (0.01, 0.7, 8.0, 300.0):
    direct = quad(lambda x: np.arcsinh(x) / x, 0, y, epsabs=1e-12, limit=200)[0]
    assert abs(H(y) / direct - 1) < 1e-8

# Power delivered by the core wall equals viscous dissipation in the shell
a_t, b_t, v_t = 10.0, outer(10.0), 1e-3
A_t = (gamma - 1) * v_t * a_t


def shear_stress(r, law):
    h = 1e-4 * r
    gradient = (A_t / (r + h) - A_t / (r - h)) / (2 * h)
    rate = A_t / r**2 - gradient
    if law == "Newton":
        return eta0 * rate, rate
    return tau_c * np.arcsinh(eta0 * rate / tau_c), rate


for law in LAWS:
    heat = quad(lambda r: np.prod(shear_stress(r, law)) * 2 * np.pi * r,
                a_t, b_t)[0]
    work = pressure(a_t, b_t, v_t, law) * 2 * np.pi * A_t
    assert abs(heat / work - 1) < 1e-6

# Newtonian shell: the mean stress is a uniform tension
for r in (10.0, 17.0, 30.0):
    radial = -quad(lambda x: 2 * shear_stress(x, "Newton")[0] / x, r, b_t)[0]
    mean = radial + shear_stress(r, "Newton")[0]
    assert abs(mean / (2 * eta0 * A_t / b_t**2) - 1) < 1e-6

# Series law for diffusion and reaction against the boundary-value problem
slow_k = 0.2
mesh = np.linspace(a_t, b_t, 60)
bvp = solve_bvp(lambda r, c: np.vstack((c[1], -c[1] / r)),
                lambda ca, cb: np.array([ell * ca[1] - slow_k * ca[0], cb[0] - 1]),
                mesh, np.vstack((np.ones(60), np.zeros(60))), tol=1e-8)
assert bvp.success
series = v0 / (1 / slow_k + damkohler(a_t, b_t))
assert abs(v0 * slow_k * bvp.sol(a_t)[0] / series - 1) < 1e-6

# Stress-free consumption time
t_free = a0 / v0 * (1 + a0 * gamma * np.log(gamma) / (4 * (gamma - 1) * ell))
t_direct = quad(lambda a: 1 / free_speed(a, outer(a)), 0, a0)[0]
assert abs(t_free / t_direct - 1) < 1e-7

# Slowing radius: criterion against the directly solved speed


def criterion(a, law):
    b = outer(a)
    d = damkohler(a, b)
    threshold = np.log(1 / s + d * (1 / s - 1))
    if law == "Newton":
        return B * v0 / a * (1 - a**2 / b**2) - (1 + d) / s * threshold
    return beta * pressure(a, b, s * free_speed(a, b), law) - threshold


a_slow = {}
for law in LAWS:
    a_slow[law] = brentq(criterion, 0.1, 0.999 * a0, args=(law,), xtol=1e-12)
    a_direct = brentq(lambda a: ratio(a, law) - s, 0.1, 0.999 * a0, xtol=1e-12)
    assert abs(a_slow[law] / a_direct - 1) < 1e-7
    scan = np.array([ratio(a, law) for a in np.geomspace(1e-4, 0.9999 * a0, 250)])
    assert np.count_nonzero(np.diff(np.sign(scan - s))) == 1

# Viscosity needed for the chosen slowing at half the initial radius
a_half = a0 / 2
b_half = outer(a_half)
d_half = damkohler(a_half, b_half)
eta_half = ((1 + d_half) / s * np.log(1 / s + d_half * (1 / s - 1)) * a_half
            / (2 * (gamma - 1) * beta * v0 * (1 - a_half**2 / b_half**2)))
assert abs(ratio(a_half, "Newton", eta_half) / s - 1) < 1e-7

# Time evolution with both radii followed separately
history = {}
for law in LAWS:
    def motion(t, state):
        a, b = state
        v = speed(a, b, law)
        return [-v, (gamma - 1) * v * a / b]
    run = solve_ivp(motion, (0, 5 * t_free), [a0, a0], t_eval=[t_free, 5 * t_free],
                    rtol=1e-8, atol=1e-9)
    assert run.success
    history[law] = run.y[0]
    for t, a, b in zip(run.t, *run.y):
        assert abs((b**2 - a**2) / (gamma * (a0**2 - a**2)) - 1) < 1e-6
        assert abs(duration(a0, a, law) / t - 1) < 1e-5

# Newtonian endgame and a lower bound on the elapsed time


def newton_time(a_start, a_end, scale):
    w1 = lambertw(scale * v0 / a_start).real
    w2 = lambertw(scale * v0 / a_end).real
    return scale * (np.log(w2 / w1) + 1 / w1 - 1 / w2)


late = duration(1e-4, 1e-12, "Newton")
assert abs(late / newton_time(1e-4, 1e-12, B) - 1) < 1e-4
confinement = 1 - a_t**2 / b_t**2
for a_end in (1.0, 1e-6, 1e-20):
    assert duration(a_t, a_end, "Newton") > newton_time(a_t, a_end, confinement * B)

# Eyring endgame and an upper bound on the remaining time


def eyring_remaining(a, v_scale):
    x = brentq(lambda x: np.log(a) + x + q * H(np.exp(x))
               - np.log(theta * v_scale), -30, 60)
    Y = np.exp(x)
    return theta * (1 / Y + q * (np.arcsinh(Y) / Y + np.arcsinh(1 / Y)))


a_zero = np.exp(-120.0)   # the time still left below this radius is negligible
tail = duration(0.01, a_zero, "Eyring")
assert abs(tail / eyring_remaining(0.01, v0) - 1) < 1e-4
grid = np.linspace(1e-4, a_t, 2000)
delta_max = damkohler(grid, outer(grid)).max()
from_ten = duration(a_t, a_zero, "Eyring")
assert from_ten < eyring_remaining(a_t, v0 / (1 + delta_max))
t_eyring = duration(a0, a_zero, "Eyring")

print(f"initial core radius a0 = {a0:.1f} nm")
print(f"temperature = {temperature:.0f} K")
print(f"volume ratio gamma = {gamma:.2f}")
print(f"bare reaction speed v0 = {v0:.3f} nm/s")
print(f"diffusion length ell = D/k0 = {ell:.1f} nm")
print(f"activation volume V = {volume:.4f} nm^3")
print(f"viscosity eta = {eta0:.3e} GPa s")
print(f"Eyring stress tau_c = {tau_c:.2f} GPa")
print(f"slowing factor s = {s:.2f}")
print(f"kT = {kT:.6f} GPa nm^3")
print(f"V/kT = {beta:.4f} 1/GPa")
print(f"stress time B = {B:.4e} s")
print(f"stress length B*v0 = {B * v0:.2f} nm")
print(f"Eyring time theta = {theta:.4e} s")
print(f"Eyring number q = {q:.4f} (dimensionless)")
print(f"stress-free consumption time t_f = {t_free:.1f} s")
for law in LAWS:
    a = a_slow[law]
    b = outer(a)
    v = speed(a, b, law)
    print(f"{law}: core radius at slowing a_s = {a:.3f} nm")
    print(f"{law}: outer radius there = {b:.3f} nm")
    print(f"{law}: delta there = {damkohler(a, b):.4f} (dimensionless)")
    print(f"{law}: interface speed there = {v:.4e} nm/s")
    print(f"{law}: core stress P there = {pressure(a, b, v, law):.3f} GPa")
    print(f"{law}: time to reach a_s = {duration(a0, a, law):.1f} s")
    print(f"{law}: core radius at t_f = {history[law][0]:.3f} nm")
    print(f"{law}: core radius at 5 t_f = {history[law][1]:.3f} nm")
    print(f"{law}: time to reach 1 nm = {duration(a0, 1.0, law):.4e} s")
aN = a_slow["Newton"]
bN = outer(aN)
vN = speed(aN, bN, "Newton")
print(f"Newton: Lambda at a_s = {B * v0 / aN * (1 - aN**2 / bN**2):.3f} (dimensionless)")
print(f"Newton: mean shell tension at a_s = "
      f"{2 * eta0 * (gamma - 1) * vN * aN / bN**2:.3f} GPa")
for a in (20.0, 15.0, 10.0, 5.0):
    print(f"v/v_f at a = {a:.0f} nm: Newton {ratio(a, 'Newton'):.4f}, "
          f"Eyring {ratio(a, 'Eyring'):.4f}")
print(f"Eyring: total consumption time = {t_eyring:.4e} s")
print(f"Eyring: total time / t_f = {t_eyring / t_free:.2f} (dimensionless)")
print(f"Newton: time to reach 1e-6 nm (formal) = {duration(a0, 1e-6, 'Newton'):.4e} s")
print(f"Newton: time to reach 1e-20 nm (formal) = {duration(a0, 1e-20, 'Newton'):.4e} s")
print(f"Newton: viscosity for slowing at a0/2 = {eta_half:.4e} GPa s")
print(f"chosen shear modulus = {shear_modulus:.1f} GPa")
print(f"Maxwell time eta/G = {eta0 / shear_modulus:.1f} s")
print(f"initial shrink time a0/v0 = {a0 / v0:.1f} s")
print(f"Newton: shrink time a/v at a_s = {aN / vN:.4e} s")
print("done: every assertion held")
```

Running it gives:

```
initial core radius a0 = 25.0 nm
temperature = 1100 K
volume ratio gamma = 2.20
bare reaction speed v0 = 0.010 nm/s
diffusion length ell = D/k0 = 50.0 nm
activation volume V = 0.0150 nm^3
viscosity eta = 2.000e+04 GPa s
Eyring stress tau_c = 0.50 GPa
slowing factor s = 0.10
kT = 0.015187 GPa nm^3
V/kT = 0.9877 1/GPa
stress time B = 4.7409e+04 s
stress length B*v0 = 474.09 nm
Eyring time theta = 9.6000e+04 s
Eyring number q = 0.4938 (dimensionless)
stress-free consumption time t_f = 2951.7 s
Newton: core radius at slowing a_s = 12.947 nm
Newton: outer radius there = 34.261 nm
Newton: delta there = 0.2520 (dimensionless)
Newton: interface speed there = 7.9873e-04 nm/s
Newton: core stress P there = 2.538 GPa
Newton: time to reach a_s = 9019.3 s
Newton: core radius at t_f = 19.029 nm
Newton: core radius at 5 t_f = 9.043 nm
Newton: time to reach 1 nm = 4.2815e+04 s
Eyring: core radius at slowing a_s = 7.345 nm
Eyring: outer radius there = 36.198 nm
Eyring: delta there = 0.2343 (dimensionless)
Eyring: interface speed there = 8.1018e-04 nm/s
Eyring: core stress P there = 2.525 GPa
Eyring: time to reach a_s = 10223.2 s
Eyring: core radius at t_f = 15.833 nm
Eyring: core radius at 5 t_f = 4.278 nm
Eyring: time to reach 1 nm = 2.3520e+04 s
Newton: Lambda at a_s = 31.387 (dimensionless)
Newton: mean shell tension at a_s = 0.423 GPa
v/v_f at a = 20 nm: Newton 0.1687, Eyring 0.3428
v/v_f at a = 15 nm: Newton 0.1156, Eyring 0.2018
v/v_f at a = 10 nm: Newton 0.0789, Eyring 0.1302
v/v_f at a = 5 nm: Newton 0.0428, Eyring 0.0741
Eyring: total consumption time = 3.8935e+04 s
Eyring: total time / t_f = 13.19 (dimensionless)
Newton: time to reach 1e-6 nm (formal) = 1.1234e+05 s
Newton: time to reach 1e-20 nm (formal) = 1.6328e+05 s
Newton: viscosity for slowing at a0/2 = 1.9091e+04 GPa s
chosen shear modulus = 30.0 GPa
Maxwell time eta/G = 666.7 s
initial shrink time a0/v0 = 2500.0 s
Newton: shrink time a/v at a_s = 1.6210e+04 s
done: every assertion held
```
